# Where a massive Dirac band becomes ten percent heavier: a numerical check

```python
"""
Result under test: for the two-band Hamiltonian
    H = hv (kx sx + ky sy) + D sz,    gap = 2 D,
the mass M = hbar^2 k / (dE/dk) exceeds its band-edge value by ten percent
at the energy gap/20 above the conduction edge, for every velocity.
Symbols: hv = hbar times velocity (eV angstrom), k = wave number from the
valley point (1/angstrom), D = half gap (eV), E = energy from midgap (eV).
Extra terms (quadratic, spin splitting, lattice) size the neglected effects.
Material parameters are rough, in the regime of monolayer MoS2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import agm

gap = 1.66
half_gap = gap / 2
hv = 3.5
lattice_constant = 3.2
temperature = 300.0
excess = 0.10
degeneracy = 4
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e20   # eV angstrom^2
kT = const.k * temperature / const.e


def upper_band(kx, ky, gap_value=gap, hv_value=hv, alpha=0.0, valence_shift=0.0):
    """Upper eigenvalue by diagonalization; alpha k^2 is added to both bands."""
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    matrix = np.zeros(kx.shape + (2, 2), complex)
    quadratic = alpha * (kx**2 + ky**2)
    matrix[..., 0, 0] = gap_value / 2 + quadratic
    matrix[..., 1, 1] = -gap_value / 2 + valence_shift + quadratic
    matrix[..., 0, 1] = hv_value * (kx - 1j * ky)
    matrix[..., 1, 0] = hv_value * (kx + 1j * ky)
    return np.linalg.eigvalsh(matrix)[..., 1]


def numerical_threshold(angle=0.3, curvature=False, **model):
    """Energy above the edge and k where the chosen mass is 1.1 times the edge mass."""
    def energy(k):
        return float(upper_band(k * np.cos(angle), k * np.sin(angle), **model))
    edge = energy(0.0)
    small = 1e-3
    edge_mass = small**2 / (2 * (energy(small) - edge))      # in units of hbar^2

    def mismatch(k):
        if curvature:
            h = 1e-3
            mass = h**2 / (energy(k + h) - 2 * energy(k) + energy(k - h))
        else:
            h = 1e-4
            mass = k * 2 * h / (energy(k + h) - energy(k - h))
        return mass / edge_mass - (1 + excess)
    k_root = brentq(mismatch, 0.005, 0.4, xtol=1e-12)
    return energy(k_root) - edge, k_root, edge_mass


# Main result, from diagonalization and finite differences
threshold = gap / 20
for trial_hv in (2.5, 3.5, 5.0):
    for trial_angle in (0.0, 0.7, 2.0):
        found = numerical_threshold(trial_angle, hv_value=trial_hv)[0]
        assert abs(found - threshold) < 2e-5, (trial_hv, trial_angle, found)
numeric_energy, numeric_k, numeric_edge_mass = numerical_threshold()
k_threshold = half_gap * np.sqrt((1 + excess)**2 - 1) / hv
assert abs(numeric_k - k_threshold) < 2e-5
edge_mass = hbar2_over_me * half_gap / hv**2
assert abs(numeric_edge_mass * hbar2_over_me / edge_mass - 1) < 2e-5
parabola_energy = half_gap * ((1 + excess)**2 - 1) / 2
assert abs(numeric_k**2 / (2 * numeric_edge_mass) - parabola_energy) < 5e-5

# Curvature mass reaches ten percent at a different energy
curvature_threshold = half_gap * ((1 + excess)**(1 / 3) - 1)
assert abs(numerical_threshold(curvature=True)[0] - curvature_threshold) < 3e-5

# Carrier density by counting states on a k grid, one cell per grid point
points = 400
box = 0.15
axis = (np.arange(points) + 0.5) / points * 2 * box - box
grid_x, grid_y = np.meshgrid(axis, axis)
occupied = np.count_nonzero(upper_band(grid_x, grid_y) <= half_gap + threshold)
counted = degeneracy * occupied * (2 * box / points)**2 / (2 * np.pi)**2
density = degeneracy * k_threshold**2 / (4 * np.pi)          # per angstrom^2
assert abs(counted / density - 1) < 5e-3                    # finite grid cells

# Thermal averages of dilute carriers: k-space integrals against closed forms


def thermal_integral(weight, k_start):
    def integrand(k):
        energy = float(upper_band(k, 0.0))
        return k * weight(energy) * np.exp(-(energy - half_gap) / kT)
    return quad(integrand, k_start, 0.6, epsabs=1e-12, epsrel=1e-8, limit=200)[0]


norm = thermal_integral(lambda energy: 1.0, 0.0)
tail = np.exp(-threshold / kT) * (half_gap + threshold + kT) / (half_gap + kT)
mean_ratio = 1 + kT / half_gap * (half_gap + 2 * kT) / (half_gap + kT)
assert abs(thermal_integral(lambda energy: 1.0, k_threshold) / norm - tail) < 1e-5
assert abs(thermal_integral(lambda energy: energy / half_gap, 0.0) / norm
           - mean_ratio) < 1e-5

# Quadratic term common to both bands; share is relative to the Dirac inverse mass


def quadratic_threshold(share):
    dirac_part = (1 + excess) * half_gap / (1 - excess * share)
    return (dirac_part - half_gap
            + share * (dirac_part**2 - half_gap**2) / (2 * half_gap))


bare_share = edge_mass                    # free-electron term hbar^2 k^2 / (2 m_e)
for share, alpha in ((0.1, 0.1 * hv**2 / gap), (-0.1, -0.1 * hv**2 / gap),
                     (bare_share, hbar2_over_me / 2)):
    assert abs(numerical_threshold(alpha=alpha)[0] - quadratic_threshold(share)) < 5e-5

# Valence spin splitting moves the two valence edges by plus and minus half of it
spin_splitting = 0.15
spin_thresholds = []
for sign in (1, -1):
    shift = sign * spin_splitting / 2
    found = numerical_threshold(valence_shift=shift)[0]
    assert abs(found - (gap - shift) / 20) < 2e-5
    spin_thresholds.append(found)

# Larger quasiparticle gap
large_gap = 2.4
large_gap_threshold = numerical_threshold(gap_value=large_gap)[0]
assert abs(large_gap_threshold - large_gap / 20) < 2e-5

# Gapped honeycomb lattice with the same gap and velocity: trigonal warping
hopping = 2 * hv / (np.sqrt(3) * lattice_constant)
bond = lattice_constant / np.sqrt(3)
bond_angles = np.pi / 2 + 2 * np.pi / 3 * np.arange(3)
bonds = bond * np.column_stack((np.cos(bond_angles), np.sin(bond_angles)))
valley = np.array([4 * np.pi / (3 * lattice_constant), 0.0])
directions = 2 * np.pi * np.arange(96) / 96


def lattice_energy(k):
    wave = np.column_stack((valley[0] + k * np.cos(directions),
                            valley[1] + k * np.sin(directions)))
    coupling = hopping * np.exp(1j * wave @ bonds.T).sum(axis=1)
    return np.sqrt(half_gap**2 + np.abs(coupling)**2)


def contour(energy_above_edge):
    low = np.zeros(directions.size)
    high = np.full(directions.size, 0.4)
    for _ in range(52):
        middle = (low + high) / 2
        below = lattice_energy(middle) < half_gap + energy_above_edge
        low = np.where(below, middle, low)
        high = np.where(below, high, middle)
    return (low + high) / 2


def cyclotron_mass(energy_above_edge, h):
    """hbar^2/(2 pi) dA/dE in electron masses, A = area inside the contour."""
    upper = np.pi * np.mean(contour(energy_above_edge + h)**2)
    lower = np.pi * np.mean(contour(energy_above_edge - h)**2)
    return hbar2_over_me * (upper - lower) / (2 * h) / (2 * np.pi)


assert abs(cyclotron_mass(2e-4, 1e-4) / edge_mass - 1) < 1e-3
lattice_threshold = brentq(
    lambda e: cyclotron_mass(e, 1e-3) / edge_mass - 1 - excess, 0.01, 0.15)


def lattice_ratio(energy_above_edge):
    """Mass ratio from the closed honeycomb density of states."""
    energy = half_gap + energy_above_edge
    x = np.sqrt(energy**2 - half_gap**2) / hopping
    common = (x**2 - 1)**2 / 4
    mean = agm(np.sqrt((1 + x)**2 - common), np.sqrt((1 - x)**2 - common))
    return energy / half_gap * np.sqrt(3) / 2 / mean


closed_lattice = brentq(lambda e: lattice_ratio(e) - 1 - excess, 0.01, 0.15)
assert abs(lattice_threshold - closed_lattice) < 1e-4
warped_k = contour(threshold)

# Cyclotron mass of the Dirac cone equals momentum over velocity


def dirac_area(energy_above_edge):
    k = brentq(lambda q: float(upper_band(q, 0.0)) - half_gap - energy_above_edge,
               0.0, 0.5, xtol=1e-14)
    return np.pi * k**2


dirac_cyclotron = hbar2_over_me * (dirac_area(threshold + 1e-3)
                                   - dirac_area(threshold - 1e-3)) / 2e-3 / (2 * np.pi)
assert abs(dirac_cyclotron / edge_mass - 1 - excess) < 1e-5

# Gate field that induces the density, and interband tunnelling in the plane


def gate_field(permittivity):
    return density * 1e20 * const.e / (const.epsilon_0 * permittivity) / 1e8


plane_field = 0.5                                           # MV/cm
force = plane_field * 0.01                                  # eV/angstrom
turning = half_gap / force
action = 2 * quad(lambda x: np.sqrt(max(half_gap**2 - (force * x)**2, 0)) / hv,
                  -turning, turning)[0]
tunnel_exponent = np.pi * half_gap**2 / (hv * force)
assert abs(action / tunnel_exponent - 1) < 1e-6
side_valley = 0.2

print(f"Gap (input): {gap:.2f} eV")
print(f"Half gap D: {half_gap:.3f} eV")
print(f"hbar v (rough input): {hv:.2f} eV angstrom")
print(f"Lattice constant (rough input): {lattice_constant:.2f} angstrom")
print(f"Temperature (input): {temperature:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Edge mass: {edge_mass:.3f} electron masses")
print(f"Mass at threshold: {dirac_cyclotron:.3f} electron masses")
print(f"Threshold, formula gap/20: {threshold:.4f} eV = {1000*threshold:.0f} meV")
print(f"Threshold, numerical search: {numeric_energy:.4f} eV")
print(f"Wave number at threshold: {k_threshold:.4f} 1/angstrom")
print(f"Edge parabola at that wave number: {parabola_energy:.4f} eV")
print(f"Threshold of curvature mass: {curvature_threshold:.4f} eV")
print(f"Density filled to threshold, T=0: {density*1e16:.2e} cm^-2")
print(f"Thermal share above threshold: {100*tail:.1f} percent")
print(f"Thermal mean mass / edge mass: {mean_ratio:.4f}")
print(f"Threshold, quadratic share +0.1: {quadratic_threshold(0.1):.4f} eV")
print(f"Threshold, quadratic share -0.1: {quadratic_threshold(-0.1):.4f} eV")
print(f"Share of bare free-electron term: {bare_share:.3f}")
print(f"Threshold with that bare term: {quadratic_threshold(bare_share):.3f} eV")
print(f"Honeycomb hopping: {hopping:.3f} eV")
print(f"Threshold, honeycomb cyclotron mass: {lattice_threshold:.4f} eV")
print(f"Honeycomb k max/min at gap/20: {warped_k.max()/warped_k.min():.3f}")
print(f"Valence spin splitting (rough input): {spin_splitting:.2f} eV")
print(f"Threshold, spin with smaller gap: {spin_thresholds[0]:.4f} eV")
print(f"Threshold, spin with larger gap: {spin_thresholds[1]:.4f} eV")
print(f"Quasiparticle gap (rough input): {large_gap:.1f} eV")
print(f"Threshold for that gap: {large_gap_threshold:.3f} eV")
print(f"Side valley above edge (rough input): {side_valley:.1f} eV")
print(f"Side valley minus threshold, over kT: {(side_valley-threshold)/kT:.1f}")
for name, permittivity, breakdown in (("SiO2", 3.9, 10.0), ("HfO2", 18.0, 4.0)):
    print(f"{name} relative permittivity (rough input): {permittivity:.1f}")
    print(f"{name} field for that density: {gate_field(permittivity):.1f} MV/cm")
    print(f"{name} breakdown field (rough input): {breakdown:.0f} MV/cm")
print(f"In-plane field (input): {plane_field:.1f} MV/cm")
print(f"Interband tunnelling exponent: {tunnel_exponent:.0f}")
print("all tests passed")
```

Running it gives:

```
Gap (input): 1.66 eV
Half gap D: 0.830 eV
hbar v (rough input): 3.50 eV angstrom
Lattice constant (rough input): 3.20 angstrom
Temperature (input): 300 K
Thermal energy kT: 0.0259 eV
Edge mass: 0.516 electron masses
Mass at threshold: 0.568 electron masses
Threshold, formula gap/20: 0.0830 eV = 83 meV
Threshold, numerical search: 0.0830 eV
Wave number at threshold: 0.1087 1/angstrom
Edge parabola at that wave number: 0.0872 eV
Threshold of curvature mass: 0.0268 eV
Density filled to threshold, T=0: 3.76e+13 cm^-2
Thermal share above threshold: 4.4 percent
Thermal mean mass / edge mass: 1.0321
Threshold, quadratic share +0.1: 0.1020 eV
Threshold, quadratic share -0.1: 0.0662 eV
Share of bare free-electron term: 0.516
Threshold with that bare term: 0.207 eV
Honeycomb hopping: 1.263 eV
Threshold, honeycomb cyclotron mass: 0.0622 eV
Honeycomb k max/min at gap/20: 1.109
Valence spin splitting (rough input): 0.15 eV
Threshold, spin with smaller gap: 0.0793 eV
Threshold, spin with larger gap: 0.0868 eV
Quasiparticle gap (rough input): 2.4 eV
Threshold for that gap: 0.120 eV
Side valley above edge (rough input): 0.2 eV
Side valley minus threshold, over kT: 4.5
SiO2 relative permittivity (rough input): 3.9
SiO2 field for that density: 17.4 MV/cm
SiO2 breakdown field (rough input): 10 MV/cm
HfO2 relative permittivity (rough input): 18.0
HfO2 field for that density: 3.8 MV/cm
HfO2 breakdown field (rough input): 4 MV/cm
In-plane field (input): 0.5 MV/cm
Interband tunnelling exponent: 124
all tests passed
```
